# Straight-line barrier error for a double well with a curved valley: a numerical check

```python
"""
Result under test: for the energy surface
    V(x, y) = -A x^2 + B x^4 + k y^2/2 - g x^2 y,   Br = B - g^2/(2k) > 0,
the true barrier is E0 = A^2/(4 Br), and the straight path between the minima
(+-a, d) overestimates it by k d^2/2 = g^2 a^4/(2k); the ratio is B/Br.
x: switching coordinate (nm), y: nonpolar coordinate (nm), energies in eV per
cell, k: transverse stiffness, g: coupling, a^2 = A/(2 Br), d = g a^2/k.
A field F (V/nm) adds -q F x, with q the effective charge in units of e.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.ndimage import label
from scipy.optimize import minimize, minimize_scalar

# Energy surface and its derivatives, generated symbolically
xs, ys, As, Bs, ks, gs = sp.symbols("x y A B k g", real=True)
surface = -As*xs**2 + Bs*xs**4 + ks*ys**2/2 - gs*xs**2*ys
arguments = (xs, ys, As, Bs, ks, gs)
energy = sp.lambdify(arguments, surface, "numpy")
grad_list = sp.lambdify(arguments, [surface.diff(v) for v in (xs, ys)], "numpy")
hess_list = sp.lambdify(arguments, sp.hessian(surface, (xs, ys)), "numpy")


def gradient(r, p):
    return np.array(grad_list(r[0], r[1], *p), dtype=float)


def hessian(r, p):
    return np.array(hess_list(r[0], r[1], *p), dtype=float)


def newton(r, p, steps):
    r = np.array(r, dtype=float)
    for _ in range(steps):
        r = r - np.linalg.solve(hessian(r, p), gradient(r, p))
    return r


def numerical_barriers(p):
    """Minima, saddle and both barriers, without the derived formulas."""
    minima = []
    for side in (-1, 1):
        found = minimize(lambda r: energy(r[0], r[1], *p), [0.04*side, 0.01],
                         jac=lambda r: gradient(r, p),
                         hess=lambda r: hessian(r, p), method="trust-exact",
                         options={"initial_trust_radius": 0.005,
                                  "max_trust_radius": 0.01, "gtol": 1e-5})
        minima.append(newton(found.x, p, 4))
    left, right = minima
    assert left[0] < 0 < right[0]
    for m in minima:
        assert np.linalg.eigvalsh(hessian(m, p))[0] > 0
    saddle = newton([0.003, 0.004], p, 30)
    curvatures = np.linalg.eigvalsh(hessian(saddle, p))
    assert curvatures[0] < 0 < curvatures[1]
    bottom = energy(*left, *p)

    def minus_line(t):
        point = left + t*(right - left)
        return -energy(*point, *p)

    top = minimize_scalar(minus_line, bounds=(0, 1), method="bounded",
                          options={"xatol": 1e-10})
    return left, right, saddle, energy(*saddle, *p) - bottom, -top.fun - bottom


# General test on random coefficients
rng = np.random.default_rng(7)
largest_error = 0.0
for _ in range(12):
    A = rng.uniform(100, 400)
    B = rng.uniform(6e4, 1.5e5)
    k = rng.uniform(600, 2000)
    g = np.sqrt(2*k*B*rng.uniform(0.1, 0.7))
    Br = B - g**2/(2*k)
    _, _, _, true_b, line_b = numerical_barriers((A, B, k, g))
    errors = [true_b/(A**2/(4*Br)) - 1,
              (line_b - true_b)/(g**2*A**2/(8*k*Br**2)) - 1,
              line_b/true_b/(B/Br) - 1]
    largest_error = max(largest_error, np.max(np.abs(errors)))
assert largest_error < 1e-7

# Example: round parameters in the rough regime of ferroelectric hafnia
E0, a, d, k = 0.30, 0.05, 0.02, 1200.0
charge, volume, temperature = 8.0, 0.134, 300.0
moving_oxygens, oxygen_mass_u = 4, 16.0
mass = moving_oxygens*oxygen_mass_u*const.atomic_mass
c = d/a**2
A, g = 2*E0/a**2, k*c
Br = E0/a**4
B = Br + g**2/(2*k)
p = (A, B, k, g)
left, right, saddle, true_barrier, line_barrier = numerical_barriers(p)
excess = line_barrier - true_barrier
ratio = line_barrier/true_barrier
assert np.allclose(right, [a, d], atol=1e-9)
assert np.allclose(saddle, 0, atol=1e-9)
assert abs(true_barrier - E0) < 1e-9
assert abs(excess - k*d**2/2) < 1e-9

# The straight profile is the valley-floor profile times one constant
x_samples = np.linspace(-0.9*a, 0.9*a, 13)
bottom = energy(*left, *p)
line_profile = energy(x_samples, right[1], *p) - bottom
floor_profile = np.array([
    minimize_scalar(lambda y: energy(x, y, *p), bracket=(-0.01, 0.03)).fun
    for x in x_samples]) - bottom
assert np.allclose(line_profile/floor_profile, ratio, rtol=1e-6)

# Lowest level at which the wells connect on a grid, no path assumed
gx = np.linspace(-0.07, 0.07, 561)
gy = np.linspace(-0.02, 0.05, 561)
grid = energy(gx[:, None], gy[None, :], *p) - bottom
cells = [(np.argmin(abs(gx - m[0])), np.argmin(abs(gy - m[1])))
         for m in (left, right)]
low, high = 0.01, 1.0
for _ in range(22):
    level = 0.5*(low + high)
    regions, _count = label(grid <= level)
    if regions[cells[0]] == regions[cells[1]] != 0:
        high = level
    else:
        low = level
connection_level = high
assert abs(connection_level - E0) < 1e-3


def flow(start, duration, field=0.0, y_free=1.0, times=None):
    """Overdamped motion down the energy surface in a field (V/nm)."""
    def velocity(_t, r):
        force = -gradient(r, p) + np.array([charge*field, 0.0])
        return force*np.array([1.0, y_free])
    return solve_ivp(velocity, (0, duration), start, method="LSODA",
                     t_eval=times, rtol=1e-9, atol=1e-14).y


# Steepest-descent path from the saddle compared with the valley floor
path = flow([1e-5, 0.0], 0.1, times=np.linspace(0, 0.1, 20001))
assert np.allclose(path[:, -1], right, atol=1e-6)
x_probe = 0.002
path_curvature = np.interp(x_probe, path[0], path[1])/x_probe**2
curvature_formula = c*k/(k + 8*E0/a**2)
assert abs(path_curvature/curvature_formula - 1) < 0.01
path_gap = np.max(np.abs(c*path[0]**2 - path[1]))
assert path_gap > 1e-4

# Field at which the metastable well disappears, y free and y clamped
field_free = 8*E0/(3*np.sqrt(3)*charge*a)
field_clamped = ratio*field_free
for critical, y_free in ((field_free, 1.0), (field_clamped, 0.0)):
    state = left
    for fraction in (0.5, 0.8, 0.95, 0.99):
        state = flow(state, 2.0, fraction*critical, y_free)[:, -1]
        assert state[0] < 0
    state = flow(state, 2.0, 1.01*critical, y_free)[:, -1]
    assert state[0] > 0

# Vibrations, attempt frequency and quantum correction to the rate
to_si = const.e/1e-18                      # eV/nm^2 to N/m
omega_min = np.sqrt(np.linalg.eigvalsh(hessian(right, p))*to_si/mass)
saddle_curv = np.linalg.eigvalsh(hessian(saddle, p))*to_si/mass
omega_barrier, omega_side = np.sqrt(-saddle_curv[0]), np.sqrt(saddle_curv[1])
attempt = np.prod(omega_min)/omega_side/(2*np.pi)
assert np.isclose(attempt, np.sqrt(8*E0/a**2*to_si/mass)/(2*np.pi), rtol=1e-7)
kT = const.k*temperature/const.e
u_min = const.hbar*omega_min/(const.k*temperature)
u_side = const.hbar*omega_side/(const.k*temperature)
u_bar = const.hbar*omega_barrier/(const.k*temperature)
crossover = const.hbar*omega_barrier/(2*np.pi*const.k)
assert crossover < temperature


def well_factor(u):
    return np.sinh(u/2)/(u/2)


tunnel_factor = (u_bar/2)/np.sin(u_bar/2)
levels = np.arange(400)
for u in (*u_min, u_side):
    quantum_over_classical = u*np.sum(np.exp(-u*(levels + 0.5)))
    assert np.isclose(quantum_over_classical*well_factor(u), 1, rtol=1e-9)
thermal_average = quad(
    lambda z: np.exp(-z)/(1 + np.exp(-2*np.pi*z/u_bar)),
    -20, 50, points=[0], limit=400)[0]
assert np.isclose(thermal_average, tunnel_factor, rtol=1e-6)
quantum_factor = np.prod(well_factor(u_min))/well_factor(u_side)*tunnel_factor
rate_error = np.exp(excess/kT)

# Anharmonic valley wall: Morse form of equal stiffness, either sign
morse_alpha = 15.0
x_line = np.linspace(-a, a, 2001)
morse_excess = []
for sign in (1, -1):
    offset = d - c*x_line**2
    wall = k/(2*morse_alpha**2)*(1 - np.exp(-sign*morse_alpha*offset))**2
    profile = E0*(1 - x_line**2/a**2)**2 + wall
    assert abs(x_line[np.argmax(profile)]) < 1e-9
    morse_excess.append(profile.max() - E0)

# Collective reversal, polarization and breakdown
grain_edge, breakdown = 10.0, 4.0
grain_cells = grain_edge**3/volume
polarization = charge*const.e*a*1e-9/(volume*1e-27)*100   # uC/cm^2
assert field_free*10 > breakdown

print(f"largest relative error, 12 random surfaces: {largest_error:.1e}")
print("INPUTS (rough hafnia regime, per 12-atom cell)")
print(f"true barrier E0 set: {E0:.2f} eV")
print(f"half distance of minima a: {a:.3f} nm")
print(f"valley shift d: {d:.3f} nm")
print(f"transverse stiffness k: {k:.0f} eV/nm^2")
print(f"effective charge q: {charge:.0f} e")
print(f"cell volume: {volume:.3f} nm^3")
print(f"moving mass: {moving_oxygens*oxygen_mass_u:.0f} u")
print(f"temperature: {temperature:.0f} K, kT = {kT:.5f} eV")
print("SURFACE")
print(f"valley curvature coefficient c: {c:.2f} 1/nm")
print(f"A: {A:.1f} eV/nm^2")
print(f"B: {B:.0f} eV/nm^4")
print(f"renormalized Br: {Br:.0f} eV/nm^4")
print(f"g: {g:.0f} eV/nm^3")
print(f"polarization at minimum: {polarization:.1f} uC/cm^2")
print("BARRIERS (numerical search)")
print(f"true saddle barrier: {true_barrier:.4f} eV")
print(f"grid connection level: {connection_level:.4f} eV")
print(f"straight-line barrier: {line_barrier:.4f} eV")
print(f"overestimate: {excess:.4f} eV per cell")
print(f"overestimate: {1000*excess/4:.1f} meV per formula unit")
print(f"straight-line / true barrier: {ratio:.4f}")
print(f"rate too small by factor: {rate_error:.3g}")
print("DESCENT PATH")
print(f"y/x^2 near saddle, integrated: {path_curvature:.3f} 1/nm")
print(f"y/x^2 at saddle, formula: {curvature_formula:.3f} 1/nm")
print(f"largest y gap to valley floor: {path_gap:.5f} nm")
print("UNIFORM SWITCHING FIELD")
print(f"y free: {10*field_free:.2f} MV/cm")
print(f"y clamped: {10*field_clamped:.2f} MV/cm")
print(f"rough breakdown field (input): {breakdown:.0f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"cells in grain of edge {grain_edge:.0f} nm: {grain_cells:.0f}")
print(f"uniform grain barrier: {grain_cells*E0:.0f} eV")
print(f"Morse parameter (input): {morse_alpha:.0f} 1/nm")
print(f"overestimate, softening wall: {morse_excess[0]:.3f} eV")
print(f"overestimate, hardening wall: {morse_excess[1]:.3f} eV")
print(f"attempt frequency: {attempt/1e12:.2f} THz")
print(f"tunnelling crossover temperature: {crossover:.1f} K")
print(f"tunnelling factor at 300 K: {tunnel_factor:.3f}")
print(f"total quantum rate factor at 300 K: {quantum_factor:.3f}")
print("all tests passed")
```

It prints:

```
largest relative error, 12 random surfaces: 8.9e-16
INPUTS (rough hafnia regime, per 12-atom cell)
true barrier E0 set: 0.30 eV
half distance of minima a: 0.050 nm
valley shift d: 0.020 nm
transverse stiffness k: 1200 eV/nm^2
effective charge q: 8 e
cell volume: 0.134 nm^3
moving mass: 64 u
temperature: 300 K, kT = 0.02585 eV
SURFACE
valley curvature coefficient c: 8.00 1/nm
A: 240.0 eV/nm^2
B: 86400 eV/nm^4
renormalized Br: 48000 eV/nm^4
g: 9600 eV/nm^3
polarization at minimum: 47.8 uC/cm^2
BARRIERS (numerical search)
true saddle barrier: 0.3000 eV
grid connection level: 0.3000 eV
straight-line barrier: 0.5400 eV
overestimate: 0.2400 eV per cell
overestimate: 60.0 meV per formula unit
straight-line / true barrier: 1.8000
rate too small by factor: 1.08e+04
DESCENT PATH
y/x^2 near saddle, integrated: 4.447 1/nm
y/x^2 at saddle, formula: 4.444 1/nm
largest y gap to valley floor: 0.00291 nm
UNIFORM SWITCHING FIELD
y free: 11.55 MV/cm
y clamped: 20.78 MV/cm
rough breakdown field (input): 4 MV/cm
NEGLECTED EFFECTS
cells in grain of edge 10 nm: 7463
uniform grain barrier: 2239 eV
Morse parameter (input): 15 1/nm
overestimate, softening wall: 0.179 eV
overestimate, hardening wall: 0.326 eV
attempt frequency: 6.05 THz
tunnelling crossover temperature: 32.7 K
tunnelling factor at 300 K: 1.020
total quantum rate factor at 300 K: 1.092
all tests passed
```
